**Strain splitting of the valence edge in a cubic (001) film**

The program tests \(E_{LH}-E_{HH}=-2b(1+2C_{12}/C_{11})\varepsilon_\parallel\), where \(b\) is the axial deformation potential, \(C_{11}\) and \(C_{12}\) are elastic constants, and \(\varepsilon_\parallel\) is the in-plane strain, positive in tension. HH and LH denote \(|m_J|=3/2\) and \(1/2\) along the film normal. It asserts the cubic symmetry of the orbital Hamiltonian, its projection onto \(J=3/2\), and the strain and stress obtained from the full elastic tensor with a traction-free top face. Matrix diagonalization is compared with the formulas for the splitting, residual shear and split-off coupling. Further assertions compare the confinement energies with finite differences and the band crossing with a Luttinger matrix. For rough silicon parameters at 0.1 % tension, the output gives a splitting of 7.44 meV without the split-off band and 8.01 meV with it. At 1 % tension these values become 74 and 100 meV, which shows where the simple formula fails.

## Program and output

```python
"""Heavy-hole / light-hole splitting of a strained cubic (001) film.

Result under test (electron energies, k = 0, split-off band neglected):
    E_LH - E_HH = -2 b (1 + 2 C12/C11) e_par
e_par, e_perp : in-plane and out-of-plane strain, tension positive
a, b, d       : valence deformation potentials (eV)
C11, C12, C44 : cubic elastic constants (GPa)
q             : b (e_perp - e_par), half of E_LH - E_HH
delta_so      : spin-orbit splitting (eV)
g1, g2        : Luttinger parameters
Shear strains are tensor components. HH: |mJ|=3/2, LH: |mJ|=1/2.
Material values are rough typical values for silicon.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

a, b, d = 2.5, -2.1, -4.8
C11, C12, C44 = 166.0, 64.0, 80.0
delta_so = 0.044
g1, g2 = 4.29, 0.34
e_par = 1.0e-3
thickness = 50.0        # nm
temperature = 300.0     # K
shear_xy = 1.0e-4       # assumed residual in-plane shear
rng = np.random.default_rng(4)

# Angular momentum matrices on (X, Y, Z) times spin
levi = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    levi[p] = np.linalg.det(np.eye(3)[list(p)])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]])
L = [np.kron(-1j * levi[i], np.eye(2)) for i in range(3)]
S = [np.kron(np.eye(3), pauli[i] / 2) for i in range(3)]
J = [L[i] + S[i] for i in range(3)]
LS = sum(L[i] @ S[i] for i in range(3))
ls_values, ls_vectors = np.linalg.eigh(LS)
assert np.allclose(ls_values, [-1, -1, 0.5, 0.5, 0.5, 0.5])
V = ls_vectors[:, 2:]   # basis of the J = 3/2 space


def orbital_matrix(e):
    """Strain Hamiltonian on X, Y, Z from the three cubic constants."""
    l, m, n = a + 2 * b, a - b, np.sqrt(3) * d
    h = n * np.array(e, dtype=float)
    for i in range(3):
        h[i, i] = l * e[i, i] + m * (np.trace(e) - e[i, i])
    return h


def operator_form(e, A, scale):
    """Bir-Pikus operator in angular momentum A; scale 3 for L, 1 for J."""
    A2 = sum(x @ x for x in A)
    h = a * np.trace(e) * np.eye(6, dtype=complex)
    for i in range(3):
        h -= scale * b * (A[i] @ A[i] - A2 / 3) * e[i, i]
        j = (i + 1) % 3
        h -= (scale * d / np.sqrt(3)) * (A[i] @ A[j] + A[j] @ A[i]) * e[i, j]
    return h


def six_band(e, so):
    """Strain plus spin-orbit coupling; zero at the unstrained edge."""
    return (np.kron(orbital_matrix(e), np.eye(2))
            + so * (2 * LS / 3 - np.eye(6) / 3))


# Cubic symmetry: number of free constants, and covariance of the form
group = [np.diag(s) @ np.eye(3)[list(p)]
         for p in itertools.permutations(range(3))
         for s in itertools.product([1, -1], repeat=3)]
count = np.mean([(np.trace(g)**2 + np.trace(g @ g)) / 2 * np.trace(g)**2
                 for g in group])
assert len(group) == 48 and abs(count - 3) < 1e-12
r = rng.normal(size=(3, 3)) * 1e-3
e_random = (r + r.T) / 2
for g in group:
    assert np.allclose(orbital_matrix(g @ e_random @ g.T),
                       g @ orbital_matrix(e_random) @ g.T, atol=1e-14)

# Operator form in L, and its projection onto J = 3/2
H_random = np.kron(orbital_matrix(e_random), np.eye(2))
assert np.allclose(H_random, operator_form(e_random, L, 3), atol=1e-14)
H4_random = V.conj().T @ H_random @ V
assert np.allclose(H4_random,
                   V.conj().T @ operator_form(e_random, J, 1) @ V, atol=1e-14)


def half_splitting(e):
    """Half splitting of the J = 3/2 edge for any strain."""
    diag = sum((e[i, i] - e[(i + 1) % 3, (i + 1) % 3])**2 for i in range(3))
    off = e[0, 1]**2 + e[1, 2]**2 + e[2, 0]**2
    return np.sqrt(b**2 * diag / 2 + d**2 * off)


R = half_splitting(e_random)
assert np.allclose(np.linalg.eigvalsh(H4_random),
                   a * np.trace(e_random) + np.array([-R, -R, R, R]),
                   atol=1e-13)

# Stress-free top face, solved with the full elastic tensor
I3 = np.eye(3)
C = (C12 * np.einsum('ij,kl->ijkl', I3, I3)
     + C44 * (np.einsum('ik,jl->ijkl', I3, I3)
              + np.einsum('il,jk->ijkl', I3, I3)))
for i in range(3):
    C[i, i, i, i] += C11 - C12 - 2 * C44


def stress(e):
    return np.einsum('ijkl,kl->ij', C, e)


def film_strain(in_plane):
    """Fixed in-plane strain; zero traction fixes the other components."""
    base = np.diag([in_plane, in_plane, 0.0])
    units = []
    for i in range(3):
        u = np.zeros((3, 3))
        u[i, 2] = u[2, i] = 1.0
        units.append(u)
    M = np.array([stress(u)[:, 2] for u in units]).T
    x = np.linalg.solve(M, -stress(base)[:, 2])
    return base + sum(x[i] * units[i] for i in range(3))


strain = film_strain(e_par)
e_perp = -2 * C12 / C11 * e_par
assert np.allclose(strain, np.diag([e_par, e_par, e_perp]), atol=1e-15)
film_stress = (C11 + C12 - 2 * C12**2 / C11) * e_par
assert np.isclose(stress(strain)[0, 0], film_stress, rtol=1e-12)

# States sorted by Jz, which strain of this symmetry conserves
jz_values, jz_vectors = np.linalg.eigh(J[2])
assert np.allclose(jz_values, [-1.5, -0.5, -0.5, 0.5, 0.5, 1.5])


def edges_six(in_plane, so):
    """HH and LH edges with the split-off band included."""
    h = six_band(film_strain(in_plane), so)
    assert np.allclose(h @ J[2], J[2] @ h, atol=1e-12)
    U = jz_vectors[:, 3:5]
    hh = (jz_vectors[:, 5].conj() @ h @ jz_vectors[:, 5]).real
    return hh, np.linalg.eigvalsh(U.conj().T @ h @ U)[1]


def edges_four(in_plane):
    """HH and LH edges inside the J = 3/2 space, by diagonalization."""
    h = V.conj().T @ six_band(film_strain(in_plane), delta_so) @ V
    jz = V.conj().T @ J[2] @ V
    m, W = np.linalg.eigh(jz)
    assert np.allclose(m, [-1.5, -0.5, 0.5, 1.5])
    block = W.conj().T @ h @ W
    assert np.allclose(block, np.diag(np.diag(block)), atol=1e-13)
    return block[3, 3].real, block[2, 2].real


def simple_splitting(in_plane):
    return -2 * b * (1 + 2 * C12 / C11) * in_plane


cases = [("+0.1 %", e_par), ("-0.1 %", -e_par), ("+1 %", 10 * e_par)]
six_splitting = {}
for name, x in cases:
    hh4, lh4 = edges_four(x)
    qx = simple_splitting(x) / 2
    hydro = a * (2 - 2 * C12 / C11) * x
    assert np.allclose([hh4, lh4], [hydro - qx, hydro + qx], atol=1e-13)
    hh6, lh6 = edges_six(x, delta_so)
    root = np.sqrt((qx + delta_so)**2 + 8 * qx**2)
    assert np.isclose(hh6, hh4, atol=1e-13)
    assert np.isclose(lh6, hydro + (qx - delta_so + root) / 2, atol=1e-13)
    six_splitting[name] = lh6 - hh6
    # split-off coupling raises LH: larger gap in tension, smaller otherwise
    assert (abs(lh6 - hh6) > abs(2 * qx)) == (x > 0)

splitting = simple_splitting(e_par)
q = splitting / 2
hydrostatic = a * (2 * e_par + e_perp)
E_HH, E_LH = hydrostatic - q, hydrostatic + q

# Leading correction 2 q^2 / delta_so, tested where delta_so is large;
# the next term is smaller by q/delta_so, about 4e-4 here
large_so = 10.0
hh_l, lh_l = edges_six(e_par, large_so)
assert np.isclose(lh_l - hh_l - splitting, 2 * q**2 / large_so, rtol=2e-3)

# Hard-wall confinement along the film normal
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
inv_mass = {"HH": g1 - 2 * g2, "LH": g1 + 2 * g2}
conf = {}
n_grid = 600
h_grid = thickness / (n_grid + 1)
for name, w in inv_mass.items():
    conf[name] = kin * w * (np.pi / thickness)**2
    t = kin * w / h_grid**2
    numeric = eigh_tridiagonal(np.full(n_grid, 2 * t),
                               np.full(n_grid - 1, -t), eigvals_only=True,
                               select='i', select_range=(0, 0))[0]
    # grid error is (pi h/L)^2/12, about 2e-6
    assert np.isclose(numeric, conf[name], rtol=1e-5)
conf_change = conf["HH"] - conf["LH"]

# Residual in-plane shear
sheared = strain.copy()
sheared[0, 1] = sheared[1, 0] = shear_xy
levels = np.linalg.eigvalsh(V.conj().T @ six_band(sheared, delta_so) @ V)
shear_change = 2 * half_splitting(sheared) - splitting
assert np.isclose(levels[3] - levels[0] - splitting, shear_change, atol=1e-13)

# HH-LH crossing along kz from a Luttinger matrix plus strain
k_cross = np.sqrt(splitting / (4 * g2 * kin))
depth_cross = inv_mass["LH"] * kin * k_cross**2


def gap_at(kz):
    kinetic = -kin * kz**2 * ((g1 + 2.5 * g2) * np.eye(6)
                              - 2 * g2 * J[2] @ J[2])
    h = V.conj().T @ (six_band(strain, delta_so) + kinetic) @ V
    w = np.linalg.eigvalsh(h)
    return w[3] - w[0]


assert gap_at(k_cross) < 1e-12
assert gap_at(0.9 * k_cross) > 1e-4 and gap_at(1.1 * k_cross) > 1e-4

kT = const.k * temperature / const.e
b_step = 0.1
b_change = 2 * b_step * (1 + 2 * C12 / C11) * e_par
meV = 1e3

print("INPUTS (rough typical silicon values)")
print(f"a, b, d = {a:.1f}, {b:.1f}, {d:.1f} eV")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"spin-orbit splitting = {delta_so * meV:.0f} meV")
print(f"Luttinger g1, g2 = {g1:.2f}, {g2:.2f} (no unit)")
print(f"film thickness = {thickness:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"in-plane strain = {e_par * 100:.3f} %")
print("STRAIN AND STRESS")
print(f"number of cubic strain constants = {count:.0f}")
print(f"2 C12/C11 = {2 * C12 / C11:.4f} (no unit)")
print(f"out-of-plane strain = {e_perp * 100:.4f} %")
print(f"trace of strain = {(2 * e_par + e_perp) * 100:.4f} %")
print(f"in-plane stress = {film_stress * 1e3:.1f} MPa")
print("EDGES WITHOUT SPLIT-OFF BAND")
print(f"hydrostatic shift = {hydrostatic * meV:.3f} meV")
print(f"q = {q * meV:.3f} meV")
print(f"E_HH = {E_HH * meV:.3f} meV")
print(f"E_LH = {E_LH * meV:.3f} meV")
print(f"E_LH - E_HH = {splitting * meV:.3f} meV = {splitting:.6f} eV")
print("SPLIT-OFF BAND RESTORED: E_LH - E_HH")
for name, x in cases:
    s4, s6 = simple_splitting(x), six_splitting[name]
    print(f"strain {name}: simple {s4 * meV:.3f} meV, "
          f"with split-off {s6 * meV:.3f} meV")
    print(f"  change of magnitude from simple = "
          f"{(abs(s6) / abs(s4) - 1) * 100:.1f} %")
print(f"q/delta_so at +0.1 % = {q / delta_so:.4f} (no unit)")
print(f"2 q^2/delta_so at +0.1 % = {2 * q**2 / delta_so * meV:.3f} meV")
print("OTHER EFFECTS AT +0.1 %, EACH WITHOUT SPLIT-OFF BAND")
for name in ("HH", "LH"):
    print(f"{name} mass along normal = {1 / inv_mass[name]:.3f} m0")
    print(f"{name} confinement energy = {conf[name] * meV:.3f} meV")
print(f"confinement change of splitting = {conf_change * meV:.3f} meV")
print(f"assumed residual shear e_xy = {shear_xy * 100:.3f} %")
print(f"shear change of splitting = {shear_change * meV:.3f} meV")
print(f"change of splitting for {b_step:.1f} eV in |b| = "
      f"{b_change * meV:.3f} meV")
print(f"kT = {kT * meV:.2f} meV")
print(f"Boltzmann factor exp(-splitting/kT) = {np.exp(-splitting / kT):.3f}")
print(f"HH-LH crossing at kz = {k_cross:.3f} 1/nm")
print(f"crossing depth below LH edge = {depth_cross * meV:.2f} meV")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical silicon values)
a, b, d = 2.5, -2.1, -4.8 eV
C11, C12, C44 = 166, 64, 80 GPa
spin-orbit splitting = 44 meV
Luttinger g1, g2 = 4.29, 0.34 (no unit)
film thickness = 50 nm
temperature = 300 K
in-plane strain = 0.100 %
STRAIN AND STRESS
number of cubic strain constants = 3
2 C12/C11 = 0.7711 (no unit)
out-of-plane strain = -0.0771 %
trace of strain = 0.1229 %
in-plane stress = 180.7 MPa
EDGES WITHOUT SPLIT-OFF BAND
hydrostatic shift = 3.072 meV
q = 3.719 meV
E_HH = -0.647 meV
E_LH = 6.792 meV
E_LH - E_HH = 7.439 meV = 0.007439 eV
SPLIT-OFF BAND RESTORED: E_LH - E_HH
strain +0.1 %: simple 7.439 meV, with split-off 8.011 meV
  change of magnitude from simple = 7.7 %
strain -0.1 %: simple -7.439 meV, with split-off -6.763 meV
  change of magnitude from simple = -9.1 %
strain +1 %: simple 74.386 meV, with split-off 100.232 meV
  change of magnitude from simple = 34.7 %
q/delta_so at +0.1 % = 0.0845 (no unit)
2 q^2/delta_so at +0.1 % = 0.629 meV
OTHER EFFECTS AT +0.1 %, EACH WITHOUT SPLIT-OFF BAND
HH mass along normal = 0.277 m0
HH confinement energy = 0.543 meV
LH mass along normal = 0.201 m0
LH confinement energy = 0.748 meV
confinement change of splitting = -0.205 meV
assumed residual shear e_xy = 0.010 %
shear change of splitting = 0.062 meV
change of splitting for 0.1 eV in |b| = 0.354 meV
kT = 25.85 meV
Boltzmann factor exp(-splitting/kT) = 0.750
HH-LH crossing at kz = 0.379 1/nm
crossing depth below LH edge = 27.18 meV
finished without a failed check
```
